Dear Clara,

An electron that passes from a metal gate electrode to an empty defect in the gate oxide can leave quanta behind in a local vibration of the defect. Such a vibration lowers the transfer rate near equilibrium and leaves the plateau at large driving force unchanged. Below I derive both statements from one formula and then put numbers into it for a model trap.

1. Premises and conventions

The metal has one-electron levels of energy ε, measured from its Fermi level. They are filled with probability f(ε) = 1/(1 + exp(ε/τ)), where τ is Boltzmann's constant times the temperature T. The density ρ counts the levels per unit energy from which the electron may come. Each of them couples to the defect level with the same matrix element V. Both ρ and V are independent of energy, of the driving force and of the nuclear positions, and the band extends over all energies that enter below. The coupling is weak, so the golden rule applies.

The driving force η is an energy. It is the free energy released when an electron goes from the Fermi level to the defect and the surroundings relax. Thus η = 0 is equilibrium, and positive η favours transfer to the defect. An electron that starts at ε releases η + ε.

The nuclei move in two groups:

(a) Slow coordinates, which are classical and harmonic and are in thermal equilibrium before the transfer. Their equilibrium positions shift when the defect takes the electron, and their force constants do not change. Their reorganisation energy is λ > 0.

(b) One local mode of angular frequency ω and mass M, treated by quantum mechanics. Its equilibrium position shifts by d and its frequency stays the same. It is independent of group (a) and is also in thermal equilibrium before the transfer.

The Huang–Rhys factor of the local mode is its reorganisation energy in units of its quantum:

S = (½Mω²d²)/(ħω) = Mωd²/(2ħ).

2. The energy balance

Take one slow coordinate q with force constant κ and shift b. Its energy is ½κq² before the transfer and ½κ(q − b)² after it. With q held fixed, the transfer changes this energy by

X = ½κb² − κbq.

The thermal distribution of q is Gaussian with mean 0 and variance τ/κ. Hence X is Gaussian with mean ½κb² = λ and variance κ²b²·τ/κ = 2λτ. For several independent slow coordinates the means add and the variances add, so the same relation holds with the total λ.

Let the local mode gain p quanta, where p is negative if it loses some. The total energy after the transfer minus that before it is

X + pħω − η − ε.

Energy conservation sets this to zero, which selects the metal level ε = X + pħω − η.

3. The rate as an average

Let W(p) be the thermal probability weight for a gain of p quanta, that is, the squared overlap of the initial and final vibrational states, averaged over the initial states. The golden rule gives (2π/ħ)V² times this weight times a delta function of the energy balance. Summing over the filled metal levels means integrating over ε with ρf(ε), and the delta function removes that integral. With

K = (2π/ħ)V²ρ

the rate is

k(η) = K Σ_p W(p) ⟨f(X + pħω − η)⟩,   (1)

where the brackets are the Gaussian average over X and p runs over all integers.

Without the local mode the same steps give the Marcus–Hush–Chidsey rate

k₀(η) = K ⟨f(X − η)⟩.   (2)

Comparison of the two shows that

k(η) = Σ_p W(p) k₀(η − pħω).   (3)

Each channel is a rate without the mode, at a driving force reduced by the energy that the mode takes up.

4. The vibrational weights

Let a be the lowering operator of the initial oscillator and n = a†a its number operator. The final oscillator states are the initial ones displaced by d, which is the action of

D = exp[√S (a† − a)].

If P(m) is the thermal probability of the initial state m, the weights have the generating function

C(φ) = Σ_p W(p) exp(ipφ) = Σ P(m) |⟨m′|D†|m⟩|² exp[i(m′ − m)φ],

where the second sum runs over m and m′. Since the states m′ form a complete set, this is the thermal average

C(φ) = ⟨D exp(iφn) D† exp(−iφn)⟩.

The outer phase factors turn a† into a† exp(iφ) and a into a exp(−iφ). We therefore need the average of exp(A) exp(B) with

A = √S (a† − a),
B = −√S [a† exp(iφ) − a exp(−iφ)].

From [a, a†] = 1 follows [A, B] = 2iS sin φ, which is a number. Hence exp(A) exp(B) = exp(A + B) exp(iS sin φ).

For a harmonic oscillator in thermal equilibrium, an operator linear in a and a† obeys ⟨exp(A + B)⟩ = exp[½⟨(A + B)²⟩]. Let N = 1/(exp(x) − 1) be the mean number of quanta, with x = ħω/τ. The sum A + B has the form ξa† − ξ*a with |ξ|² = 2S(1 − cos φ), so ⟨(A + B)²⟩ = −|ξ|²(2N + 1). Collecting the factors gives

C(φ) = exp[iS sin φ − S(2N + 1)(1 − cos φ)]
     = exp{S(N + 1)[exp(iφ) − 1] + SN[exp(−iφ) − 1]}.   (4)

Three properties follow.

First, C(0) = 1, so that

Σ_p W(p) = 1.   (5)

This is the Franck–Condon sum rule. It expresses the completeness of the final vibrational states.

Second, the derivative of C at φ = 0 is i times the mean of p. That mean is S(N + 1) − SN = S at every temperature.

Third, expanding both exponentials in (4) and collecting the terms with the factor exp(ipφ) gives the series of a modified Bessel function I_p. With 2N + 1 = coth(x/2) and 2√(N(N + 1)) = 1/sinh(x/2) the result is

W(p) = exp[−S coth(x/2)] exp(px/2) I_p(z),   z = S/sinh(x/2).   (6)

All these weights are positive. For N → 0 equation (4) becomes the generating function of a Poisson distribution: W(p) → exp(−S) Sᵖ/p! for p ≥ 0, and W(p) → 0 for p < 0.

5. The cold formula and its error

If the mode starts in its ground state, equation (3) becomes

k_cold(η) = Σ_j exp(−S) (Sʲ/j!) k₀(η − jħω),   j = 0, 1, 2, …   (7)

Its distance from the thermal rate can be bounded. The rate (3) is the average, with probabilities P(m), of the rates that start from each vibrational state m. Each of these lies between 0 and K, because f lies between 0 and 1 and the squared overlaps from a given m sum to one. The excited states together have probability exp(−x). Therefore

|k(η) − k_cold(η)| ≤ K exp(−x).   (8)

On the scale of the plateau this bound is small when ħω is much larger than τ. Near equilibrium k itself may be smaller than K exp(−x), and the bound then does not justify (7). There I keep the thermal weights (6).

6. The plateau

Let η grow without limit in (1). For each X and p the factor f(X + pħω − η) tends to 1, and it never exceeds 1. The Gaussian is normalised and the weights obey (5), so by dominated convergence

k(η) → K = (2π/ħ)V²ρ.   (9)

The plateau contains neither S nor ω, neither λ nor T.

The position of the rise does contain S. The slope of f(X + pħω − η) with respect to η is a symmetric peak of unit area, centred at η = X + pħω. Averaged over X and p, the slope of k/K is thus a normalised distribution in η with mean

η_c = λ + Sħω.   (10)

The mode moves the centre of the rise by its own reorganisation energy, at every temperature.

7. Near equilibrium

Put y = η/τ and ℓ = λ/τ, and let u be the energy of the metal level in units of τ. Equation (2) reads

k₀ = K (4πℓ)^(−1/2) ∫ du exp[−(u + y − ℓ)²/(4ℓ)]/(1 + exp u).

All integrals in this section run from −∞ to ∞. Two identities simplify the integrand:

(w − ℓ)²/(4ℓ) = ℓ/4 − w/2 + w²/(4ℓ), with w = u + y,
1/(1 + exp u) = exp(−u/2)/[2 cosh(u/2)].

They give

k₀ = K (4πℓ)^(−1/2) exp(−ℓ/4) exp(y/2) J(y),   (11)
J(y) = ∫ du exp[−(u + y)²/(4ℓ)]/[2 cosh(u/2)].

J is positive and even. It is also largest at y = 0. To see this, use ∫ du cos(tu)/[2 cosh(u/2)] = π/cosh(πt) and the convolution theorem:

J(y) = √(πℓ) ∫ dt exp(−ℓt²) cos(ty)/cosh(πt).

Every factor besides the cosine is positive, and the cosine does not exceed 1, so J(y) ≤ J(0).

Now insert (11) and (6) into (3). The factor exp(px/2) of the weight cancels the factor exp(−px/2) of the rate, and

k(η)/k₀(η) = exp[−S coth(x/2)] Σ_p I_p(z) J(y − px)/J(y).   (12)

At η = 0 the terms p and −p are equal, since I_p = I_−p and J is even. Transitions that take p quanta from the mode then contribute as much as those that give it p quanta. The rarity of excited initial states is made up by their lower barrier.

Two bounds follow from (12). All terms are positive and I₀(z) ≥ 1, so the term p = 0 gives a lower bound. For the upper bound use J(y − px) ≤ J(0), the sum Σ_p I_p(z) = exp(z), and coth(x/2) − 1/sinh(x/2) = tanh(x/4). Together,

exp[−S coth(x/2)] ≤ k(η)/k₀(η) ≤ [J(0)/J(y)] exp[−S tanh(x/4)].   (13)

Let τ become small compared with ħω and λ while y and S stay fixed. Then coth(x/2) and tanh(x/4) tend to 1. Both J(0) and J(y) tend to π, because the Gaussian in J tends to 1 under the integral. Hence

k(η)/k₀(η) → exp(−S).   (14)

This limit is taken within the premises, so the quanta of the slow coordinates must remain small compared with τ.

8. A model trap at a metal gate

Take T = 100 K and a local mode with an assumed wavenumber of 400 cm⁻¹. Its quantum is ħω = 49.6 meV, which is 5.76 times τ. I further assume S = 2, λ = 0.5 eV, V = 0.01 meV and ρ = 1 per eV, and I assume that the slow coordinates are still classical at this temperature. The results belong to this model.

The plateau rate is K = 9.55 × 10⁵ s⁻¹, with or without the mode.

At equilibrium, (11) gives k₀(0) = 0.0535 s⁻¹ without the mode. With it, (12) gives k(0) = 0.00873 s⁻¹. The ratio is 0.163, between the bounds 0.134 and 0.167 of (13), while the limit exp(−S) is 0.135.

The centre of the rise moves from 0.5 eV to 0.599 eV. At η = 0.6 eV the rate has reached 0.513 K with the mode and 0.856 K without it. At η = 1.5 eV the two values are 1.0000 K and 1.0000 K.

For your measurement this means that, under the premises of section 1, the plateau yields V²ρ without any knowledge of the vibration. The imprint of S is in the rate near equilibrium and in the position of the rise.

Yours,
Martin